# Absolute Energy of a Polar Zincblende (111) Face from Triangular Wedges: a program that tests the result

```python
# RESULT UNDER TEST: the absolute energy gamma_A of a polar zincblende (111)A face
# is the slope of (wedge grand potential per length - known side faces) against
# the (111) side length; the intercept is the constant edge energy.
# Model: orthogonal nearest-neighbour sp3 tight binding, GaN-like round parameters,
# ideal positions, energy = band energy + one constant repulsion per bond.
# Symbols: a lattice constant; h wedge period along [1-10]; m wedge size;
# mu chemical potentials; pseudo-hydrogen (cap) = sp3 hybrid of the missing atom.
# Site coordinates are integers in units of a/4; kind 0 = Ga, kind 1 = N.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad

a = 0.45                                    # nm
ONSITE = [(0.0, 9.0), (-12.0, 1.0)]         # (s, p) of Ga and N, eV
SS, SP, PPS, PPP = -1.9, 2.8, 4.4, -1.3     # hoppings, eV
GAMMA110_CLEAN = 10.0                       # eV/nm^2, fixes the repulsion
TO_J = sc.e * 1e18                          # eV/nm^2 -> J/m^2
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])

g = np.arange(-40, 41)
box = np.stack(np.meshgrid(g, g, g, indexing="ij"), -1).reshape(-1, 3)
is_ga = (box % 2 == 0).all(1) & (box.sum(1) % 4 == 0)
is_n = (box % 2 == 1).all(1) & (box.sum(1) % 4 == 3)
SITES = np.vstack([box[is_ga], box[is_n]])
KINDS = np.r_[np.zeros(is_ga.sum(), int), np.ones(is_n.sum(), int)]


def hop(l):
    """4x4 block <orbital here|H|orbital of the neighbour in direction l>."""
    b = np.empty((4, 4))
    b[0, 0] = SS
    b[0, 1:] = SP * l
    b[1:, 0] = -SP * l
    b[1:, 1:] = (PPS - PPP) * np.outer(l, l) + PPP * np.eye(3)
    return b


def build(cell, nper, inside, passivate=lambda p: True):
    """Atoms satisfying 'inside', periodic along the first nper cell rows."""
    cell = np.array(cell)
    inv = np.linalg.inv(cell)
    keep = inside(SITES)
    pos, kind = SITES[keep], KINDS[keep]
    keep = (np.floor((pos @ inv)[:, :nper] + 1e-9) == 0).all(1)
    pos, kind = pos[keep], kind[keep]
    index = {tuple(p): i for i, p in enumerate(pos.tolist())}
    links, caps, bare = [], [], [0, 0]
    for i, p in enumerate(pos):
        for d in BONDS * (1 - 2 * kind[i]):
            q = p + d
            shift = np.floor((q @ inv)[:nper] + 1e-9).astype(int)
            j = index.get(tuple((q - shift @ cell[:nper]).tolist()))
            if j is not None:
                links.append((i, j, tuple(shift.tolist()), d / np.sqrt(3)))
            elif passivate(p):
                caps.append((i, d / np.sqrt(3)))
            else:
                bare[kind[i]] += 1
    size = 4 * len(pos) + len(caps)
    home = (0,) * nper
    ham = {home: np.zeros((size, size))}
    for i, k in enumerate(kind):
        s, p = ONSITE[k]
        ham[home][range(4*i, 4*i+4), range(4*i, 4*i+4)] = [s, p, p, p]
    for i, j, shift, l in links:
        mat = ham.setdefault(shift, np.zeros((size, size)))
        mat[4*i:4*i+4, 4*j:4*j+4] += hop(l)
    cap_kind = np.array([kind[i] for i, _ in caps], int)
    for c, (i, l) in enumerate(caps):
        o = 4 * len(pos) + c
        hybrid = np.r_[0.5, -np.sqrt(3) / 2 * l]
        s, p = ONSITE[1 - kind[i]]
        ham[home][o, o] = (s + 3 * p) / 4
        ham[home][4*i:4*i+4, o] = ham[home][o, 4*i:4*i+4] = hop(l) @ hybrid
    n = np.bincount(kind, minlength=2)
    nh = np.bincount(cap_kind, minlength=2)
    pairs = (3 * n[0] + 5 * n[1] + 1.25 * nh[0] + 0.75 * nh[1]) / 2
    assert abs(pairs - round(pairs)) < 1e-9
    return dict(ham=ham, pos=pos, kind=kind, n=n, nh=nh, cap_kind=cap_kind,
                bare=bare, bonds=len(links) / 2 + len(caps), occ=round(pairs))


def solve(s, mesh, local=False):
    """Band energy per cell and gap; optionally atom/cap energies and charges."""
    axes = [(np.arange(n) + 0.5) / n for n in mesh]
    if axes:
        axes[0] = axes[0][:mesh[0] // 2]    # time reversal supplies the rest
    ks = list(itertools.product(*axes))
    band, top, bottom = 0.0, -1e9, 1e9
    e_orb, q_orb = 0.0, 0.0
    for k in ks:
        H = sum(M * np.exp(2j * np.pi * np.dot(k, R)) for R, M in s["ham"].items())
        if local:
            e, c = np.linalg.eigh(H)
            w = 2 * np.abs(c[:, :s["occ"]])**2 / len(ks)
            e_orb = e_orb + w @ e[:s["occ"]]
            q_orb = q_orb + w.sum(1)
        else:
            e = np.linalg.eigvalsh(H)
        band += 2 * e[:s["occ"]].sum() / len(ks)
        top, bottom = max(top, e[s["occ"]-1]), min(bottom, e[s["occ"]])
    s["band"], s["gap"] = band, bottom - top
    if local:
        m = 4 * len(s["pos"])
        s["e_atom"] = e_orb[:m].reshape(-1, 4).sum(1)
        s["q_atom"] = q_orb[:m].reshape(-1, 4).sum(1)
        s["e_cap"] = e_orb[m:]
    return s


def area(cell):
    return np.linalg.norm(np.cross(cell[0], cell[1])) * (a / 4)**2


def everywhere(p):
    return np.ones(len(p), bool)


# --- bulk, clean (110) slab and the repulsion per bond
bulk = solve(build([[2, -2, 0], [0, 2, -2], [0, 2, 2]], 3, everywhere), (8, 12, 12), True)
assert bulk["n"].tolist() == [1, 1] and bulk["bonds"] == 4
gamma_levels = np.linalg.eigvalsh(sum(bulk["ham"].values()))
bulk_gap = gamma_levels[4] - gamma_levels[3]
C110 = [[2, -2, 0], [0, 0, 4], [1, 1, 0]]
C001 = [[2, -2, 0], [2, 2, 0], [0, 0, 1]]
C111 = [[2, -2, 0], [0, 2, -2], [1, 1, 1]]


def in110(p):
    u = p[:, 0] + p[:, 1]
    return (u >= 0) & (u <= 22)


clean110 = solve(build(C110, 2, in110, lambda p: False), (8, 12))
broken = sum(clean110["bare"]) / 2
rep = (clean110["band"] - clean110["n"][0] * bulk["band"]
       - 2 * area(C110) * GAMMA110_CLEAN) / broken
E_pair = bulk["band"] + 4 * rep
free_atoms = 2*ONSITE[0][0] + ONSITE[0][1] + 2*ONSITE[1][0] + 3*ONSITE[1][1]


def total(s):
    return s["band"] + rep * s["bonds"]


molecule = [solve(build(np.eye(3, dtype=int), 0,
                        lambda p, c=c: (p == c).all(1)), ()) for c in (0, 1)]
MU_GA = 2 * ONSITE[0][0] + ONSITE[0][1]     # arbitrary: results must not depend on it


def cap_mu(mu_ga):
    return [(total(molecule[0]) - mu_ga) / 4,
            (total(molecule[1]) - (E_pair - mu_ga)) / 4]


def excess(s, mu_ga=MU_GA):
    return (total(s) - s["n"] @ np.array([mu_ga, E_pair - mu_ga])
            - s["nh"] @ np.array(cap_mu(mu_ga)))


# --- independently known side faces (passivated symmetric slabs)
slab110 = solve(build(C110, 2, in110), (8, 12))
slab001 = solve(build(C001, 2, lambda p: (p[:, 2] >= 1) & (p[:, 2] <= 17)), (8, 12))
g110 = excess(slab110) / (2 * area(C110))
g001 = excess(slab001) / (2 * area(C001))

# --- wedges: right triangle (one polar face) and isosceles (two polar faces)
WCELL = [[2, -2, 0], [1, 1, 0], [0, 0, 1]]
h = a / np.sqrt(2)


def right(m):
    return lambda p: ((p[:, 2] >= 1) & (p[:, 0] + p[:, 1] >= 0)
                      & (p.sum(1) <= 4 * m))


def isosceles(m):
    return lambda p: ((p[:, 2] >= 1) & (p.sum(1) <= 4 * m)
                      & (p[:, 2] - p[:, 0] - p[:, 1] <= 4 * m))


sizes = np.arange(4, 9)
wedges = [solve(build(WCELL, 1, right(m)), (8,)) for m in sizes]
L111 = np.sqrt(1.5) * a * sizes
omega = np.array([excess(w) for w in wedges]) / h
rest = omega - g001 * a * sizes / np.sqrt(2) - g110 * a * sizes
gA, edge = np.polyfit(L111, rest, 1)
residual = np.abs(rest - gA * L111 - edge).max()
last_pair = (rest[-1] - rest[-2]) / (L111[-1] - L111[-2])
single = rest[-1] / L111[-1]

sizes2 = np.arange(3, 7)
wedges2 = [solve(build(WCELL, 1, isosceles(m)), (8,)) for m in sizes2]
rest2 = np.array([excess(w) for w in wedges2]) / h - g001 * np.sqrt(2) * a * sizes2
gA_iso = np.polyfit(2 * np.sqrt(1.5) * a * sizes2, rest2, 1)[0]

# --- wedge-free road: local energies at the A face of a (111) slab
LAY = 8


def in111(p):
    return (p.sum(1) >= 1) & (p.sum(1) <= 4 * LAY)


slab111 = solve(build(C111, 2, in111), (8, 12), True)
e_ref = np.array([bulk["e_atom"][bulk["kind"] == k][0] for k in (0, 1)])
q_ref = np.array([bulk["q_atom"][bulk["kind"] == k][0] for k in (0, 1)])
upper = slab111["pos"].sum(1) > 2 * LAY
w_ga = e_ref[0] + 2 * rep - MU_GA
gA_local = ((slab111["e_atom"] - e_ref[slab111["kind"]])[upper].sum()
            + slab111["e_cap"][slab111["cap_kind"] == 0].sum() + rep
            - cap_mu(MU_GA)[0] + w_ga / 4 - rep / 2) / area(C111)
g_sum = excess(slab111) / area(C111)
gB = g_sum - gA

# --- transfer to the clean 2x2 Ga-vacancy face
C22 = [[4, -4, 0], [0, 4, -4], [1, 1, 1]]
ideal = build(C22, 2, in111)
hole = ideal["pos"][ideal["pos"].sum(1) == 4 * LAY][0]
vac = solve(build(C22, 2, lambda p: in111(p) & ~(p == hole).all(1),
                  lambda p: p.sum() < 2 * LAY), (4, 6), True)
A22 = area(C22)
g_vac = excess(vac) / A22 - gB
up = vac["pos"].sum(1) > 2 * LAY
g_vac_local = ((vac["e_atom"] - e_ref[vac["kind"]])[up].sum()
               - rep * sum(vac["bare"]) / 2) / A22

# --- tests
TOL = 0.05      # eV/nm^2, about 4 meV per surface site: finite size and k mesh
assert abs(gA - gA_local) < TOL, (gA, gA_local)
assert abs(gA_iso - gA_local) < TOL, (gA_iso, gA_local)
assert abs(g_vac - g_vac_local) < TOL, (g_vac, g_vac_local)
assert residual < 0.02, residual
assert vac["bare"] == [3, 3]
for s in wedges + wedges2 + [slab110, slab001, slab111, vac, clean110]:
    assert abs(excess(s) - excess(s, MU_GA + 1.0)) < 1e-7
    dangling = s["nh"] + np.array(s["bare"])
    assert 4 * (s["n"][0] - s["n"][1]) == dangling[0] - dangling[1]
caps = np.array([w["nh"] for w in wedges])
assert (np.diff(caps, axis=0) == 3).all()   # 2+1 on Ga, 2+1 on N per size step
E_w = np.array([total(w) for w in wedges])
N_w = np.array([w["n"][0] for w in wedges])
E_pair_wedge = np.diff(E_w, 2)[-1] / np.diff(N_w, 2)[-1]
assert abs(E_pair_wedge - E_pair) < 5e-3, (E_pair_wedge, E_pair)
wedge_gap = min(w["gap"] for w in wedges + wedges2)
assert wedge_gap > 1.0, wedge_gap
assert min(vac["gap"], clean110["gap"]) > 0.3, (vac["gap"], clean110["gap"])

# --- effect of a 10 meV error in the bulk pair energy on the wedge term alone:
# side-face energies and cap chemical potentials are held fixed. Where they are
# computed from the same pair energy, as above, the error partly cancels.
N_pairs = np.array([w["n"].mean() for w in wedges])
bulk_bias = np.polyfit(L111, -0.010 * N_pairs / h, 1)[0]

# --- neglected effects, from rough inputs
tau = 1.0 / TO_J                            # surface stress 1 N/m in eV/nm^2
stiff = 300e9 * 1e-27 / sc.e                # 300 GPa in eV/nm^3
dphi = 1.0                                  # V between facets
angles = np.array([np.arctan(1 / np.sqrt(2)), np.arctan(np.sqrt(2)), np.pi / 2])


def elastic_coefficient(al):
    return (2 * tau * np.cos(al / 2))**2 / (stiff * (al + np.sin(al)))


al0, F0 = angles[1], 2 * tau * np.cos(angles[1] / 2)


def stress(t, r):
    return 2 * F0 * np.cos(t) / (r * (al0 + np.sin(al0)))


assert abs(quad(lambda t: stress(t, 1.0) * np.cos(t), -al0/2, al0/2)[0] / F0 - 1) < 1e-8
stored = dblquad(lambda t, r: stress(t, r)**2 / (2 * stiff) * r,
                 1.0, 3.0, -al0/2, al0/2)[0]
assert abs(stored / (elastic_coefficient(al0) * np.log(3.0)) - 1) < 1e-6
c_elastic = elastic_coefficient(angles).sum()
eps0 = sc.epsilon_0 * 1e-9 / sc.e           # e/(V nm)
c_field = (eps0 * dphi**2 / (2 * (2 * np.pi - angles))).sum()
log_slope = np.polyfit(L111, np.log(L111), 1)[0]

phonon, shift_nm, mass = 0.030, 0.03, 69.7  # eV, nm, atomic mass units
spring = mass * sc.atomic_mass * (phonon * sc.e / sc.hbar)**2 * 1e-18 / sc.e
relax = 3 * 0.5 * spring * shift_nm**2 / A22
T, soft, U = 1100.0, 0.8, 8.0               # K, frequency ratio, eV
vibration = 18 * sc.k * T / sc.e * np.log(soft) / A22
dq = (vac["q_atom"] - q_ref[vac["kind"]])[up]
charging = 0.5 * U * (dq**2).sum() / A22


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("lattice constant a", a, "nm")
show("wedge period h", h, "nm", 4)
show("bulk gap at zone centre", bulk_gap, "eV")
show("repulsion per bond", rep, "eV")
show("bulk energy per pair", E_pair, "eV", 4)
show("cohesion per pair in the model", free_atoms - E_pair, "eV")
show("clean (110) energy, input", GAMMA110_CLEAN, "eV/nm^2", 1)
show("passivated (110) side energy", g110, "eV/nm^2", 4)
show("passivated (001) side energy", g001, "eV/nm^2", 4)
print("m, atoms, L111 (nm), Omega/h (eV/nm), minus sides (eV/nm):")
for m, w, l, o, r in zip(sizes, wedges, L111, omega, rest):
    print(f"  {m} {w['n'].sum():4d} {l:.4f} {o:.4f} {r:.4f}")
show("gamma_A, slope of right wedges", gA, "eV/nm^2", 4)
show("edge energy, intercept", edge, "eV/nm", 4)
show("largest fit residual", residual, "eV/nm", 6)
show("gamma_A from last two sizes", last_pair, "eV/nm^2", 4)
show("gamma_A from isosceles wedges", gA_iso, "eV/nm^2", 4)
show("gamma_A from local slab energies", gA_local, "eV/nm^2", 4)
show("largest wedge alone, no fit", single, "eV/nm^2", 4)
show("pair energy from wedge 2nd difference", E_pair_wedge, "eV", 4)
show("slope shift if pair energy is 10 meV high, side energies and cap mu fixed", bulk_bias, "eV/nm^2")
show("smallest wedge gap on sampled k points (zone centre not included)", wedge_gap, "eV")
show("gamma_A + gamma_B from slab", g_sum, "eV/nm^2", 4)
show("gamma_B passivated", gB, "eV/nm^2", 4)
show("2x2 cell area", A22, "nm^2", 4)
show("clean vacancy-slab gap on sampled k points (zone centre not included)", vac["gap"], "eV")
show("clean 2x2 vacancy (111)A energy", g_vac, "eV/nm^2")
show("same, in SI", g_vac * TO_J, "J/m^2")
show("same, from local energies", g_vac_local, "eV/nm^2")
print("Neglected effects, sizes from rough inputs:")
print(f"  inputs: Ga shift {shift_nm} nm, phonon {phonon*1e3:.0f} meV, U {U:.0f} eV")
print(f"  inputs: T {T:.0f} K, surface/bulk frequency {soft}")
print(f"  inputs: stress {tau*TO_J:.0f} N/m, modulus 300 GPa, dphi {dphi:.0f} V")
show("  relaxation gain, clean face", relax, "eV/nm^2", 1)
show("  on-site charging, clean face", charging, "eV/nm^2", 2)
show("  largest atomic charge change", np.abs(dq).max(), "electrons")
show("  vibrational free energy", vibration, "eV/nm^2", 2)
show("  elastic log coefficient", c_elastic, "eV/nm")
show("  elastic log bias of slope, size", c_elastic * log_slope, "eV/nm^2")
show("  contact-field log coefficient", c_field, "eV/nm")
show("  contact-field log bias, size", c_field * log_slope, "eV/nm^2")
print("ALL CHECKS PASSED")
```

Output:

```
lattice constant a: 0.450 nm
wedge period h: 0.3182 nm
bulk gap at zone centre: 3.348 eV
repulsion per bond: 5.016 eV
bulk energy per pair: -28.3781 eV
cohesion per pair in the model: 16.378 eV
clean (110) energy, input: 10.0 eV/nm^2
passivated (110) side energy: 0.0056 eV/nm^2
passivated (001) side energy: 0.0666 eV/nm^2
m, atoms, L111 (nm), Omega/h (eV/nm), minus sides (eV/nm):
  4   40 2.2045 0.0188 -0.0760
  5   60 2.7557 0.0359 -0.0826
  6   84 3.3068 0.0530 -0.0893
  7  112 3.8579 0.0700 -0.0959
  8  144 4.4091 0.0871 -0.1026
gamma_A, slope of right wedges: -0.0120 eV/nm^2
edge energy, intercept: -0.0495 eV/nm
largest fit residual: 0.000003 eV/nm
gamma_A from last two sizes: -0.0121 eV/nm^2
gamma_A from isosceles wedges: -0.0121 eV/nm^2
gamma_A from local slab energies: -0.0113 eV/nm^2
largest wedge alone, no fit: -0.0233 eV/nm^2
pair energy from wedge 2nd difference: -28.3781 eV
slope shift if pair energy is 10 meV high, side energies and cap mu fixed: -0.741 eV/nm^2
smallest wedge gap on sampled k points (zone centre not included): 3.935 eV
gamma_A + gamma_B from slab: 0.0286 eV/nm^2
gamma_B passivated: 0.0406 eV/nm^2
2x2 cell area: 0.3507 nm^2
clean vacancy-slab gap on sampled k points (zone centre not included): 3.191 eV
clean 2x2 vacancy (111)A energy: 12.394 eV/nm^2
same, in SI: 1.986 J/m^2
same, from local energies: 12.396 eV/nm^2
Neglected effects, sizes from rough inputs:
  inputs: Ga shift 0.03 nm, phonon 30 meV, U 8 eV
  inputs: T 1100 K, surface/bulk frequency 0.8
  inputs: stress 1 N/m, modulus 300 GPa, dphi 1 V
  relaxation gain, clean face: 5.8 eV/nm^2
  on-site charging, clean face: 7.36 eV/nm^2
  largest atomic charge change: 0.343 electrons
  vibrational free energy: -1.09 eV/nm^2
  elastic log coefficient: 0.117 eV/nm
  elastic log bias of slope, size: 0.036 eV/nm^2
  contact-field log coefficient: 0.016 eV/nm
  contact-field log bias, size: 0.005 eV/nm^2
ALL CHECKS PASSED
```
